Formic acid, hydrogen and one changed parameter

Student: A soluble iridium complex splits formic acid, HCOOH → H₂ + CO₂, and the hydrogen competes with the acid for the free complex. If I change one thing, how does the time to 90 percent conversion respond?

Lecturer: First the premises. Temperature and volume are constant, the splitting is irreversible, and the sealed cell has no headspace and enough pressure to keep both gases dissolved. Carbon dioxide does not bind to the complex. Let S and P be the concentrations of acid and dissolved hydrogen, with S = S₀ and P = 0 at the start. The total complex concentration C is below one hundredth of S₀, and we leave the bound acid and hydrogen out of the balance, so P = S₀ − S.

Student: And the rate law?

Lecturer: Let F be the concentration of free complex. In the steady state the acid-bound complex has concentration FS/K, and it turns over with rate constant k. Hydrogen binding stays at equilibrium, which gives FP/Kₚ for the hydrogen-bound complex. The total is C = F(1 + S/K + P/Kₚ). With V = kC, the rate kFS/K becomes

dS/dt = −V S / [K(1 + P/Kₚ) + S].

Here Kₚ is a dissociation constant, so a smaller Kₚ means stronger binding of hydrogen.

Student: P changes during the run. Doesn't that spoil the integration?

Lecturer: Put in P = S₀ − S. The bracket becomes A + bS, with A = K(1 + S₀/Kₚ) and b = 1 − K/Kₚ. Both are constants. Separate the variables and integrate from S₀ down to S:

V t = b(S₀ − S) + A ln(S₀/S).

For conversion x, S = S₀(1 − x). Write L = ln[1/(1 − x)] and collect terms:

V t = S₀x + K L + (K S₀/Kₚ)(L − x).

This is the time equation. The last term is the cost of product inhibition.

Student: I want S at a given time, not the time at a given S.

Lecturer: For b ≠ 0, define K′ = A/b and V′ = V/b. The integrated equation then reads S + K′ ln(S/S₀) = S₀ − V′t. Divide by K′, exponentiate and multiply by S₀/K′:

(S/K′) exp(S/K′) = (S₀/K′) exp[(S₀ − V′t)/K′].

The Lambert function W(z) solves W exp(W) = z, so

S = K′ W{(S₀/K′) exp[(S₀ − V′t)/K′]}.

We take the principal branch, W ≥ −1. I'll justify that when K′ turns negative.

Student: Give me a base case.

Lecturer: Take S₀ = 4 mol/m³ and C = 0.01 mol/m³. For a model complex I assume k = 0.5 s⁻¹, K = 2 mol/m³ and Kₚ = 4 mol/m³. Then V = 0.00500 mol/(m³ s), and the time equation gives 2200 s to 90 percent conversion. Each change below starts from this case and leaves the other parameters alone.

CHANGE 1: TWICE THE CATALYST

Student: The time should fall, but by less than half. Hydrogen builds up sooner, so it inhibits sooner.

Lecturer: Sooner on the clock, yes. But what is P when half the acid is gone?

Student: S₀/2, with either amount of catalyst.

Lecturer: So both runs pass through the same pairs of S and P, and at each pair the rate is doubled. The prediction is half the time, at every conversion.

Student: In the time equation V stands alone on the left with t, so doubling V halves t. That makes 1100 s.

CHANGE 2: HYDROGEN BINDS TWICE AS STRONGLY

Lecturer: Now replace the complex by a model complex with half the Kₚ and the same k and K. Sign and size first, please.

Student: The time gets longer. Twice the inhibition, so twice the time?

Lecturer: Look at the bracket K + KP/Kₚ + S. Which part doubles?

Student: The middle one. The other two stay, so the bracket less than doubles, and so does the time.

Lecturer: Good. Now calculate the delay.

Student: The inhibition term is proportional to 1/Kₚ. The delay is K S₀(L − x)/V times the increase in 1/Kₚ, which gives 561 s. The new time is 2760 s, or 1.25 times the old one.

Lecturer: Would you see the same relative delay early in the run?

Student: I'd expect so, since the binding is stronger from the first second.

Lecturer: There is no hydrogen at the first second. For small x, L − x starts as x²/2, while S₀x + K L starts in proportion to x. The relative delay therefore starts from zero. At 10 percent conversion it is 1.73 percent, against 25.5 percent at 90 percent conversion.

Student: But half of Kₚ is 2.0 mol/m³, which equals K. Then b = 0, and K′ and V′ blow up. Does the reaction do anything strange there?

Lecturer: Go back to the step before we divided by b.

Student: The bracket is A + bS, so with b = 0 it's just A. The rate is proportional to S.

Lecturer: And the curve is S = S₀ exp(−Vt/A), where A = K + S₀ because Kₚ = K. The division by b fails there, while the rate stays finite. As the acid is used up, the loss of S from the bracket is balanced by the growth of KP/Kₚ.

CHANGE 3: HYDROGEN BINDS FOUR TIMES AS STRONGLY

Student: With a quarter of the original Kₚ we pass that point. Now K′ = −10.0 mol/m³ and V′ = −0.00500 mol/(m³ s). A negative maximum rate! Does the reaction run backwards?

Lecturer: What does the original rate law say?

Student: V, K, Kₚ, S and P aren't negative, so dS/dt is still negative while acid is left. It runs forwards.

Lecturer: V′ and K′ are abbreviations that change sign together. Their ratio is V/A, which stays positive. Now predict the delay compared with the base case.

Student: Halving Kₚ raised 1/Kₚ by one times its base value. Quartering raises it by three times that value. So three times the delay.

Lecturer: Calculate it.

Student: The delay is 1680 s, and the total time is 3890 s.

Lecturer: Now hold the time fixed instead. At 2200 s the base case has 10 percent of its acid left. How much is left with a quarter of Kₚ?

Student: More. But how do I get the size without the Lambert function?

Lecturer: Write the rate as κS, with κ = V/(A + bS). At the start the bracket is K + S₀. Since b is negative, it grows towards A as S falls. So κ lies between V/A and V/(K + S₀).

Student: Then the fraction left lies between exp[−Vt/(K + S₀)] and exp(−Vt/A). That's between 16.0 and 33.3 percent.

Lecturer: Now use the Lambert function.

Student: Its argument is −0.0892. For a negative argument between −1/e and 0 there are two real values, one on each side of −1. Which one do I take?

Lecturer: Let the starting value decide. It is W = S₀/K′, and for K > Kₚ its size is

S₀/|K′| = (1 − Kₚ/K) · S₀/(Kₚ + S₀).

Student: Both factors are below 1, so W starts above −1. Then S falls, and W rises towards zero.

Lecturer: So it stays on the principal branch. The lower branch has W ≤ −1, which would mean S ≥ |K′| > S₀, more acid than we put in.

Student: The principal value gives 24.6 percent left, inside my bounds.

CHANGE 4: TWICE THE FORMIC ACID

Student: Back to the original complex. Twice the acid, twice the time to the same conversion?

Lecturer: Compare the two runs at equal conversion. There S and P are both doubled. What happens to the rate?

Student: The numerator doubles. In the bracket, S and KP/Kₚ double but K doesn't. So the rate rises, by a factor between 1 and 2.

Lecturer: There is twice as much acid to convert, at a rate that is higher by less than a factor of 2.

Student: So the time rises, but by less than a factor of 2. The time equation agrees: S₀x and the inhibition term double, K L doesn't. I get 3480 s, which is 1.58 times the base time.

Lecturer: And the shape of the curve?

Student: The initial rate, V S₀/(K + S₀), goes up by a factor of 1.20.

Lecturer: Near the end, S tends to zero and the decay constant tends to V/A. Doubling S₀ raises A, so that constant is multiplied by 0.667. The fuller cell starts with a higher rate and ends with a slower exponential decay.

CHANGE 5: HYDROGEN IN THE CELL FROM THE START

Student: Suppose I keep the original acid concentration but dissolve hydrogen beforehand, at a concentration P₀ = S₀. That should be like halving Kₚ, because the acid releases that much hydrogen anyway.

Lecturer: When does it release it?

Student: Over the whole run. Halving Kₚ adds another P/Kₚ inside the bracket, and that starts at zero. Preloading adds S₀/Kₚ from the first second, which is larger than P/Kₚ as long as acid is left. So preloading costs more time.

Lecturer: Right. The hydrogen concentration is now P₀ + S₀ − S, so the bracket gains the constant K P₀/Kₚ. Divide it by V S and integrate over S from S₀(1 − x) to S₀.

Student: The extra time is K P₀ L/(Kₚ V), or 921 s. Halving Kₚ cost 561 s. The difference is L in place of L − x.

Lecturer: Put the five changes side by side, as times to 90 percent conversion and as ratios to the base time.

Student:
Base case: 2200 s, ratio 1
Twice the catalyst: 1100 s, ratio 0.500
Half of Kₚ: 2760 s, ratio 1.25
Hydrogen preloaded, P₀ = S₀: 3120 s, ratio 1.42
Twice the acid: 3480 s, ratio 1.58
A quarter of Kₚ: 3890 s, ratio 1.76

Lecturer: Which of these ratios would survive a different choice of K and Kₚ?

Student: The one for the catalyst, because V multiplies t whatever the other side contains. The others change with K and Kₚ.